# Long-wavelength screening of in-plane potentials by an isolated insulating monolayer: a program that tests the result

```python
"""Screening by an isolated insulating monolayer.

Result under test: a static potential of in-plane wavevector q, uniform across
the layer, is reduced by epsilon(q) = 1 + r0*q + O(q^2), r0 = alpha/(2*eps0),
where alpha is the in-plane sheet polarizability (dipole per area / field).
eps_par, eps_perp: in-plane and out-of-plane constants of a slab of thickness d.
r_perp = (d/2)*(1 - 1/eps_perp): out-of-plane counterpart of r0.
Lengths are in nm, energies in eV, potentials in V unless labelled otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc

COULOMB = sc.e / sc.epsilon_0 * 1e9          # e^2/eps0 in eV nm


# ---------- Poisson equation across the layer, linear finite elements ----------
def layer_potential(q, eps_par, eps_perp, d, source="uniform",
                    bottom=1.0, period=None, elements=100):
    """Total potential at the nodes; the applied potential is 1 at midplane."""
    h = d / elements
    par = np.broadcast_to(np.asarray(eps_par, float), (elements,))
    perp = np.broadcast_to(np.asarray(eps_perp, float), (elements,))
    matrix = np.zeros((elements + 1, elements + 1))
    load = np.zeros(elements + 1)
    for j in range(elements):
        stiff, mass = perp[j] / h, par[j] * q**2 * h / 6
        matrix[j, j] += stiff + 2 * mass
        matrix[j + 1, j + 1] += stiff + 2 * mass
        matrix[j, j + 1] += mass - stiff
        matrix[j + 1, j] += mass - stiff
    outside = q if period is None else q * np.tanh(q * (period - d) / 2)
    matrix[0, 0] += bottom * outside
    matrix[-1, -1] += outside
    if source == "uniform":
        load += q**2 * h
        load[[0, -1]] -= q**2 * h / 2
        load[[0, -1]] += outside
    elif source == "midplane":
        load[elements // 2] = 2 * q
    elif source == "above":
        load[-1] = 2 * q * np.exp(q * d / 2)
    return np.linalg.solve(matrix, load)


def average(values):
    return (values.sum() - 0.5 * (values[0] + values[-1])) / (len(values) - 1)


def initial_slope(epsilon, q=2e-3):
    """Slope of epsilon(q) at q = 0, first-order error removed."""
    return 2 * (epsilon(q / 2) - 1) / (q / 2) - (epsilon(q) - 1) / q


def slab_epsilon(q, eps_par, eps_perp, d):
    """Closed form for a uniform slab under a uniform applied potential."""
    u = q * d / 2 * mp.sqrt(mp.mpf(eps_par) / eps_perp)
    s = mp.sqrt(mp.mpf(eps_par) * eps_perp)
    inner = mp.sinh(u) / u / (mp.cosh(u) + s * mp.sinh(u))
    return 1 / (mp.mpf(1) / eps_par + (1 - mp.mpf(1) / eps_par) * inner)


d, eps_par, eps_perp = 0.6, 15.0, 6.0
r0 = d * (eps_par - 1) / 2
r_perp = d * (1 - 1 / eps_perp) / 2
slab = (eps_par, eps_perp, d)

slope_uniform = initial_slope(lambda q: 1 / average(layer_potential(q, *slab)))
slope_inside = initial_slope(
    lambda q: 1 / layer_potential(q, *slab, source="midplane")[50])
slope_far = [initial_slope(
    lambda q, n=node, z=height:
    np.exp(q * z) / layer_potential(q, *slab, source="above")[n])
    for node, height in ((100, d / 2), (50, 0.0), (0, -d / 2))]
assert abs(slope_uniform - r0) < 5e-3
assert abs(slope_inside - (r0 + r_perp)) < 5e-3
assert np.allclose(slope_far, [r0 + r_perp, r0, r0 - r_perp], atol=5e-3)

# A lopsided profile: only the integrated in-plane polarizability may matter.
x = (np.arange(100) + 0.5) / 100
profile = 1 + 40 * x * np.sin(np.pi * x)**2
r0_profile = np.sum(profile - 1) * (d / 100) / 2
slope_profile = initial_slope(
    lambda q: 1 / average(layer_potential(q, profile, eps_perp, d)))
assert abs(slope_profile - r0_profile) < 5e-3

# Closed slab formula against finite elements, then its second-order term.
for q in (0.02, 0.2, 1.0, 3.0):
    numeric = 1 / average(layer_potential(q, *slab, elements=200))
    assert abs(numeric / float(slab_epsilon(q, *slab)) - 1) < 1e-3
second_order = -r0 * d / 2 * (1 - 1 / (3 * eps_perp))
with mp.workdps(50):
    tiny = mp.mpf(10)**-10
    r0_mp = mp.mpf(6) / 10 * 14 / 2
    curvature = (slab_epsilon(tiny, 15, 6, mp.mpf(6) / 10) - 1
                 - r0_mp * tiny) / tiny**2
assert abs(float(curvature) / second_order - 1) < 1e-6

# Nearly ideal sheet: isolated, periodically repeated, and on a substrate.
thin, eps_oxide = 0.006, 3.9
sheet = (1 + 2 * r0 / thin, 1.0, thin)
for q in (0.05, 0.2, 0.5):
    alone = 1 / average(layer_potential(q, *sheet, elements=40))
    assert abs(alone / (1 + r0 * q) - 1) < 3e-3
    stack = 1 / average(layer_potential(q, *sheet, period=4.0, elements=40))
    assert abs(stack / (1 + r0 * q / np.tanh(2.0 * q)) - 1) < 5e-3
    backed = 1 / layer_potential(q, *sheet, source="midplane",
                                 bottom=eps_oxide, elements=40)[20]
    assert abs(backed / ((1 + eps_oxide) / 2 + r0 * q) - 1) < 5e-3

periods = (2.0, 4.0)
cell_eps = [1 / average(layer_potential(0.01, *slab, period=L)) for L in periods]
cell_r0 = [L * (e - 1) / 2 for L, e in zip(periods, cell_eps)]
assert np.allclose(cell_r0, r0, rtol=2e-3)

# ---------- Honeycomb insulator: response from explicit Bloch states ----------
a, hop, onsite = 0.3, 1.5, 1.0
bonds = a / np.sqrt(3) * np.array([[0, 1], [np.sqrt(3) / 2, -0.5],
                                  [-np.sqrt(3) / 2, -0.5]])
cell = np.array([bonds[0] - bonds[1], bonds[0] - bonds[2]])
area = abs(np.linalg.det(cell))
reciprocal = 2 * np.pi * np.linalg.inv(cell).T
sites = np.array([[0.0, 0.0], bonds[0]])
equal_hops = hop * np.ones(3)


def k_grid(n):
    s = (np.arange(n) + 0.5) / n
    first, second = np.meshgrid(s, s, indexing="ij")
    return np.stack([first.ravel(), second.ravel()], axis=1) @ reciprocal


def bloch(k, mass, hops):
    off = np.exp(1j * k @ bonds.T) @ hops
    ham = np.zeros((len(k), 2, 2), complex)
    ham[:, 0, 0], ham[:, 1, 1] = mass, -mass
    ham[:, 0, 1], ham[:, 1, 0] = off, off.conj()
    return np.linalg.eigh(ham)


def site_response(q_vec, mass, hops, n):
    """Independent-electron response of site populations, per cell and eV."""
    k = k_grid(n)
    e0, u0 = bloch(k, mass, hops)
    e1, u1 = bloch(k + q_vec, mass, hops)
    up = u0[:, :, 0].conj() * u1[:, :, 1]
    down = u0[:, :, 1].conj() * u1[:, :, 0]
    w_up, w_down = 1 / (e1[:, 1] - e0[:, 0]), 1 / (e0[:, 1] - e1[:, 0])
    total = (up * w_up[:, None]).T @ up.conj()
    total += (down * w_down[:, None]).T @ down.conj()
    return -2 * total / len(k)


def r0_from_dipoles(direction, mass, hops, n=120):
    """r0 from interband matrix elements of dH/dk, without local fields."""
    k = k_grid(n)
    energy, state = bloch(k, mass, hops)
    slope = np.exp(1j * k @ bonds.T) @ (1j * (bonds @ direction) * hops)
    c, v = state[:, :, 1], state[:, :, 0]
    element = (c[:, 0].conj() * slope * v[:, 1]
               + c[:, 1].conj() * slope.conj() * v[:, 0])
    gap = energy[:, 1] - energy[:, 0]
    return COULOMB * 2 * np.mean(np.abs(element)**2 / gap**3) / area


def crystal_epsilon(q, direction, mass, hops, n=120, width=0.08):
    """Macroscopic epsilon with every in-plane local field included."""
    q_vec = q * direction
    chi0 = site_response(q_vec, mass, hops, n)
    coulomb = np.zeros((2, 2), complex)
    for i in range(-6, 7):
        for j in range(-6, 7):
            g = np.array([i, j]) @ reciprocal
            size = np.linalg.norm(q_vec + g)
            phase = np.exp(1j * sites @ g)
            strength = COULOMB / (2 * area * size) * np.exp(-(size * width)**2)
            coulomb += strength * np.outer(phase, phase.conj())
    chi = np.linalg.solve(np.eye(2) - chi0 @ coulomb, chi0)
    v_long = COULOMB / (2 * area * q) * np.exp(-(q * width)**2)
    return 1 / (1 + v_long * chi.sum().real)


x_axis, y_axis = np.array([1.0, 0.0]), np.array([0.0, 1.0])
r0_crystal = r0_from_dipoles(x_axis, onsite, equal_hops)
q_small = 0.02
slopes = [(crystal_epsilon(q_small, axis, onsite, equal_hops) - 1) / q_small
          for axis in (x_axis, y_axis)]
assert np.allclose(slopes, r0_crystal, rtol=2e-3)

# Strained bonds: local fields alter the slope, the law stays linear.
strained = hop * np.array([1.5, 1.0, 1.0])
r0_bare = r0_from_dipoles(y_axis, onsite, strained)
r0_local = [(crystal_epsilon(q, y_axis, onsite, strained) - 1) / q
            for q in (q_small, q_small / 2)]
assert abs(r0_local[0] / r0_local[1] - 1) < 2e-3
assert abs(r0_local[1] / r0_bare - 1) > 5e-3

# Doubling q: fourfold response with a gap, about twofold without one.
growth = {}
for name, mass, n in (("gapped", onsite, 120), ("gapless", 0.0, 600)):
    low, high = [site_response(q * x_axis, mass, equal_hops, n).sum().real
                 for q in (0.3, 0.6)]
    growth[name] = high / low
assert abs(growth["gapped"] - 4) < 0.15
assert abs(growth["gapless"] - 2) < 0.2     # finite k grid and band curvature

# ---------- Worked example and neglected effects ----------
wavelength, applied_mV = 100.0, 10.0
q = 2 * np.pi / wavelength
eps_linear = 1 + r0 * q
eps_slab = float(slab_epsilon(q, *slab))
alpha = 2 * sc.epsilon_0 * r0 * 1e-9
field = applied_mV * 1e-3 * q * 10           # V/nm to MV/cm

temperature, mass_ratio, valley_spin, gap = 300.0, 0.5, 4, 2.0
kT = sc.k * temperature / sc.e
hbar2_m = sc.hbar**2 / sc.m_e / sc.e * 1e18  # eV nm^2
band_density = valley_spin * mass_ratio * kT / (2 * np.pi * hbar2_m)


def carriers(mu):
    return band_density * np.log1p(np.exp(mu / kT))


n_res = 1e10 * 1e-14                         # cm^-2 to nm^-2
mu = kT * np.log(np.expm1(n_res / band_density))
compressibility = (carriers(mu + 1e-5) - carriers(mu - 1e-5)) / 2e-5
assert abs(compressibility * kT / n_res - 1) < 0.01
carrier_term = COULOMB * compressibility / (2 * q)
n_equal = 2 * kT * r0 * q**2 / COULOMB * 1e14
n_thermal = band_density * np.exp(-gap / (2 * kT)) * 1e14

born_charge, phonon, cell_area = 1.0, 0.050, 0.088
reduced_mass = 96.0 * 64.0 / (96.0 + 64.0)
spring = (reduced_mass * sc.atomic_mass * (phonon * sc.e / sc.hbar)**2
          / sc.e * 1e-18)                    # eV/nm^2
r0_ionic = COULOMB * born_charge**2 / (2 * cell_area * spring)
dispersion = 1 - (crystal_epsilon(q, x_axis, onsite, equal_hops) - 1) / (
    q * r0_crystal)

print(f"thickness d = {d:.2f} nm; eps_par = {eps_par:.1f}; eps_perp = {eps_perp:.1f}")
print(f"r0 = {r0:.3f} nm; alpha/eps0 = {2*r0:.3f} nm; alpha = {alpha:.3e} F")
print(f"r_perp = {r_perp:.3f} nm")
print(f"numerical slope, uniform potential = {slope_uniform:.3f} nm")
print(f"numerical slope, charge at midplane = {slope_inside:.3f} nm")
print("numerical slopes, distant source, near face/midplane/far face = "
      + "/".join(f"{s:.3f}" for s in slope_far) + " nm")
print(f"lopsided profile: integral r0 = {r0_profile:.3f} nm, "
      f"numerical slope = {slope_profile:.3f} nm")
print(f"second-order coefficient = {second_order:.3f} nm^2")
for L, e, r in zip(periods, cell_eps, cell_r0):
    print(f"supercell L = {L:.1f} nm: eps_cell = {e:.3f}, r0 = {r:.3f} nm")
print(f"honeycomb model: a = {a:.2f} nm, hopping = {hop:.2f} eV, "
      f"gap = {2*onsite:.2f} eV")
print(f"honeycomb r0 from dipoles = {r0_crystal:.4f} nm")
print(f"honeycomb slopes with local fields, x/y = {slopes[0]:.4f}/{slopes[1]:.4f} nm")
print(f"strained (one bond x1.5): r0 without local fields = {r0_bare:.4f} nm")
print(f"strained: slope with local fields = {r0_local[1]:.4f} nm")
print(f"response growth on doubling q: gapped = {growth['gapped']:.3f}, "
      f"gapless = {growth['gapless']:.3f}")
print(f"wavelength = {wavelength:.0f} nm; q = {q:.5f} nm^-1; r0*q = {r0*q:.4f}")
print(f"epsilon, linear law = {eps_linear:.4f}; finite slab = {eps_slab:.4f}")
print(f"epsilon through second order = {eps_linear + second_order*q**2:.4f}")
print(f"applied amplitude = {applied_mV:.1f} mV; "
      f"screened, linear law = {applied_mV/eps_linear:.3f} mV")
print(f"screened, finite slab = {applied_mV/eps_slab:.3f} mV")
print(f"screened if eps_par were used = {applied_mV/eps_par:.3f} mV")
print(f"applied in-plane field amplitude = {field:.5f} MV/cm")
print(f"out-of-plane term r_perp*q = {r_perp*q:.4f}")
print(f"oxide constant = {eps_oxide:.1f}; epsilon of ideal sheet and oxide together = "
      f"{(1+eps_oxide)/2 + r0*q:.4f}; its q=0 limit = {(1+eps_oxide)/2:.3f}")
print(f"temperature = {temperature:.0f} K; kT = {kT:.5f} eV; "
      f"carrier mass = {mass_ratio:.2f} m_e; spin-valley factor = {valley_spin}")
print(f"effective band density = {band_density*1e14:.3e} cm^-2")
print(f"residual carriers = {n_res*1e14:.1e} cm^-2; added to epsilon if carriers are independent = "
      f"{carrier_term:.4f}")
print(f"independent-carrier density matching r0*q = {n_equal:.3e} cm^-2")
print(f"thermal carriers across {gap:.1f} eV gap = {n_thermal:.2e} cm^-2")
print(f"lattice inputs: Born charge = {born_charge:.1f} e, phonon = "
      f"{phonon*1e3:.0f} meV, cell = {cell_area:.3f} nm^2, "
      f"reduced mass = {reduced_mass:.1f} u")
print(f"optical-phonon addition to r0 = {r0_ionic:.4f} nm ({100*r0_ionic/r0:.2f} %)")
print(f"total finite-q loss of slope, honeycomb model = {100*dispersion:.4f} %")
print("verified")
```

Output:

```
thickness d = 0.60 nm; eps_par = 15.0; eps_perp = 6.0
r0 = 4.200 nm; alpha/eps0 = 8.400 nm; alpha = 7.438e-20 F
r_perp = 0.250 nm
numerical slope, uniform potential = 4.200 nm
numerical slope, charge at midplane = 4.450 nm
numerical slopes, distant source, near face/midplane/far face = 4.450/4.200/3.950 nm
lopsided profile: integral r0 = 3.000 nm, numerical slope = 3.000 nm
second-order coefficient = -1.190 nm^2
supercell L = 2.0 nm: eps_cell = 5.200, r0 = 4.200 nm
supercell L = 4.0 nm: eps_cell = 3.100, r0 = 4.200 nm
honeycomb model: a = 0.30 nm, hopping = 1.50 eV, gap = 2.00 eV
honeycomb r0 from dipoles = 0.7849 nm
honeycomb slopes with local fields, x/y = 0.7849/0.7849 nm
strained (one bond x1.5): r0 without local fields = 1.2955 nm
strained: slope with local fields = 1.2804 nm
response growth on doubling q: gapped = 3.976, gapless = 2.006
wavelength = 100 nm; q = 0.06283 nm^-1; r0*q = 0.2639
epsilon, linear law = 1.2639; finite slab = 1.2593
epsilon through second order = 1.2592
applied amplitude = 10.0 mV; screened, linear law = 7.912 mV
screened, finite slab = 7.941 mV
screened if eps_par were used = 0.667 mV
applied in-plane field amplitude = 0.00628 MV/cm
out-of-plane term r_perp*q = 0.0157
oxide constant = 3.9; epsilon of ideal sheet and oxide together = 2.7139; its q=0 limit = 2.450
temperature = 300 K; kT = 0.02585 eV; carrier mass = 0.50 m_e; spin-valley factor = 4
effective band density = 1.080e+13 cm^-2
residual carriers = 1.0e+10 cm^-2; added to epsilon if carriers are independent = 0.5567
independent-carrier density matching r0*q = 4.738e+09 cm^-2
thermal carriers across 2.0 eV gap = 1.71e-04 cm^-2
lattice inputs: Born charge = 1.0 e, phonon = 50 meV, cell = 0.088 nm^2, reduced mass = 38.4 u
optical-phonon addition to r0 = 0.0448 nm (1.07 %)
total finite-q loss of slope, honeycomb model = 0.0119 %
verified
```
